# Phase Diffusion and the Nonlinear Linewidth of a Spin-Torque Oscillator

**Q.** Above threshold, a spin-torque oscillator restores its amplitude after every disturbance. I do not see how amplitude noise can then affect the linewidth. Before you answer, which oscillator do you mean?

**A.** Take the free layer of a magnetic tunnel junction as one rigid unit vector $\mathbf m$ with polar angle $\theta$, azimuth $\phi$ and $z=\cos\theta$. The applied field $B$ points along $+z$, and a fixed reference layer is magnetized along $-z$. I use atomic units in the algebra ($\hbar=e=m_e=1$), so energies and angular frequencies are the same quantity. With $g$ the gyromagnetic ratio and $L$ the total spin of the layer, the energy is

$$E=-gL\left(Bz-\tfrac12B_dz^2\right),\qquad \omega=-\frac1L\frac{dE}{dz}=g(B-B_dz).$$

Here $B_d$ is the demagnetizing field minus the perpendicular anisotropy field. Without noise,

$$\dot{\mathbf m}=-\omega\,\mathbf m\times\hat z-\Gamma\,\mathbf m\times(\mathbf m\times\hat z),\qquad \Gamma=\alpha\omega-\beta .$$

The damping term $\alpha\omega$ pulls $\mathbf m$ towards $+z$, and the spin torque $\beta$ pushes it away. This is the Landau–Lifshitz form, with corrections of relative order $\alpha^2$ in $\omega$ and $\Gamma$ dropped.

At constant current $I$ the junction voltage is proportional to $1/(1-\lambda z)$, because the conductance is lowest when the layers are antiparallel. The model takes the torque proportional to voltage, with equal polarization $P$ in both electrodes:

$$\beta=\frac{b}{1-\lambda z},\qquad b=\frac{PI}{2L},\qquad \lambda=P^2 .$$

**Q.** That is a vector on a sphere. Where is the complex amplitude that one would linearize?

**A.** Since $\mathbf m\times\hat z=(m_y,-m_x,0)$, the first term gives $\dot\phi=\omega$. Since $\mathbf m\times(\mathbf m\times\hat z)=z\mathbf m-\hat z$, the second gives $\dot z=\Gamma(1-z^2)$. With $\dot z=-\sin\theta\,\dot\theta$, this is $\dot\theta=-\Gamma\sin\theta$. Now define

$$w=a\,e^{i\phi},\qquad a=\tan\frac\theta2,\qquad \frac{da}{a}=\frac{d\theta}{2\sin(\theta/2)\cos(\theta/2)}=\frac{d\theta}{\sin\theta}.$$

Hence $\dot a=-\Gamma a$ and

$$\dot w=(i\omega-\Gamma)w,$$

with no small-angle approximation. The choice of $a$ also suits the noise. A small displacement on the sphere has components $d\theta$ and $\sin\theta\,d\phi$, and

$$\frac{dw}{w}=\frac{d\theta+i\sin\theta\,d\phi}{\sin\theta}.$$

Both components are divided by the same factor, so noise that is isotropic on the sphere stays isotropic in the plane of $w$.

**Q.** How strong is that noise? You cannot leave it as a free constant.

**A.** Thermal equilibrium at zero current fixes it. Let each tangential displacement have variance $2Dt$ from noise alone. With probability density $\rho$ per solid angle, the flux along $\theta$ is

$$J_\theta=-\alpha\omega\sin\theta\,\rho-D\,\frac{\partial\rho}{\partial\theta}.$$

In equilibrium it vanishes. Using $dE/d\theta=-\sin\theta\,dE/dz=L\omega\sin\theta$,

$$\frac{\partial\ln\rho}{\partial\theta}=-\frac{\alpha\omega\sin\theta}{D}=-\frac{\alpha}{LD}\frac{dE}{d\theta}.$$

The Boltzmann distribution requires the right side to be $-(1/kT)\,dE/d\theta$, so $D=\alpha kT/L$. I assume that the current adds no noise of its own. At the operating angle $\theta_0$ the relative noises $u$ (amplitude) and $v$ (phase) are then uncorrelated and white, with

$$\langle u(t)u(t')\rangle=\langle v(t)v(t')\rangle=q\,\delta(t-t'),\qquad q=\frac{2D}{\sin^2\theta_0}=\frac{2\alpha kT}{L\sin^2\theta_0}.$$

**Q.** Then linearize. What do you keep, and what do you throw away?

**A.** The operating point satisfies $\Gamma(a_0)=0$, and stability needs $\Gamma'(a_0)>0$, where the prime means $d/da$. Let $x=(a-a_0)/a_0$. To first order,

$$\Gamma\simeq a_0\Gamma'(a_0)\,x\equiv\gamma x,\qquad \omega\simeq\omega_0+a_0\omega'(a_0)\,x .$$

Define

$$\nu=\frac{\omega'(a_0)}{\Gamma'(a_0)},\qquad\text{so that}\qquad a_0\omega'(a_0)=\nu\gamma .$$

The two equations become

$$\dot x=-\gamma x+u,\qquad \dot\phi=\omega_0+\nu\gamma x+v .$$

I have dropped terms in $x^2$, products of $x$ with the noise, and the noise-induced mean drift, which is of order $q$. All are of second order in the noise amplitude. This requires $\langle x^2\rangle\ll1$, which fails close to threshold, where $a_0$ and $\gamma$ both become small.

The number $\nu$ is the change of frequency per change of net damping along the amplitude direction. As a ratio of two derivatives, it does not depend on which amplitude variable is used.

**Q.** Now my objection returns. The deviation $x$ decays at rate $\gamma$. Strong restoration should erase its effect.

**A.** It erases the amplitude error but not the phase gathered meanwhile. Suppose one kick sets $x=\epsilon$ at $t=0$. The extra phase is

$$\int_0^\infty\nu\gamma\,\epsilon\,e^{-\gamma t}\,dt=\nu\epsilon .$$

At fixed $\nu$ the rate $\gamma$ cancels: a faster return shortens the detour, but the frequency error $\nu\gamma\epsilon$ is larger in proportion. Nothing restores the phase, so the shift is permanent.

For continuous noise, integrate the amplitude equation:

$$x(t)-x(0)=-\gamma\int_0^tx\,ds+\int_0^tu\,ds .$$

Solve for $\gamma\int x\,ds$ and insert it into the integrated phase equation:

$$\phi(t)-\phi(0)-\omega_0t=\int_0^t(\nu u+v)\,ds-\nu\,[x(t)-x(0)].$$

The bracket stays bounded in variance while the integral spreads without limit. Its integrand is white noise, and its strength is $q\nu^2+q$ because $u$ and $v$ are uncorrelated. The long-time phase variance therefore grows at the rate

$$\Delta=q\,(1+\nu^2).$$

The sign of $\nu$ drops out. If the two noises had unequal strengths $q_u$ and $q_v$, the same step would give $q_v+\nu^2q_u$, so the factor $1+\nu^2$ relies on isotropy.

**Q.** "Long-time" hides something. What is the variance at finite time?

**A.** The stationary solution is $x(t)=\int_{-\infty}^te^{-\gamma(t-s)}u(s)\,ds$. For $t>t'$ its correlation is

$$\langle x(t)x(t')\rangle=q\int_{-\infty}^{t'}e^{-\gamma(t+t'-2s)}ds=\frac{q}{2\gamma}e^{-\gamma(t-t')} .$$

The phase variance $V$ is $qt$ from $v$ plus the variance of $\nu\gamma\int x\,ds$. In the double time integral, a separation $\tau$ occurs with weight $2(t-\tau)$, so

$$V=qt+\nu^2\gamma^2\,\frac{q}{2\gamma}\,2\int_0^t(t-\tau)e^{-\gamma\tau}d\tau .$$

Integration by parts gives $t/\gamma-(1-e^{-\gamma t})/\gamma^2$ for the integral, and

$$V(t)=q\left[(1+\nu^2)t-\nu^2\,\frac{1-e^{-\gamma t}}{\gamma}\right].$$

For $\gamma t\ll1$ this is $qt+\tfrac12\nu^2q\gamma t^2$: the direct phase noise acts at once, while the amplitude contribution starts quadratically and reaches its full growth rate only after a time of order $1/\gamma$. For large $\nu^2$ it overtakes the direct part well before that.

**Q.** A variance growing at rate $\Delta$ is not yet a linewidth. Where does the white-noise regime enter?

**A.** The linearized phase is Gaussian, so the mean of $e^{i[\phi(t)-\phi(0)]}$ is $e^{i\omega_0t}e^{-V/2}$. If $V=\Delta|t|$, the spectrum at offset $\Omega$ from $\omega_0$ is

$$2\int_0^\infty e^{-\Delta t/2}\cos\Omega t\,dt=\frac{\Delta}{(\Delta/2)^2+\Omega^2}.$$

It falls to half its peak at $\Omega=\pm\Delta/2$, so $\Delta$ is the full width at half maximum in angular frequency. The direct contribution of $x$ to the signal amplitude, which adds a weak broad background and a slight asymmetry of the line, is left out.

To see when $V=\Delta|t|$ is adequate, look at the frequency noise $\nu\gamma x+v$. In Fourier space $x$ is $u$ divided by $\gamma+i\Omega$, up to the sign convention of $i$. The spectral density is therefore

$$S(\Omega)=q\left[1+\nu^2\frac{\gamma^2}{\gamma^2+\Omega^2}\right].$$

It equals $q(1+\nu^2)$ for $|\Omega|\ll\gamma$. The linewidth law holds when this flat region covers the line, that is, when $\Delta\ll\gamma$.

**Q.** And if it does not?

**A.** The long-time diffusion rate survives in the linear theory, but the line is no longer Lorentzian. The first correction follows from $A=\nu^2q/(2\gamma)\ll1$:

$$e^{-V/2}\simeq e^{-\Delta t/2}\left[1+A-Ae^{-\gamma t}\right].$$

The last term is a broad negative background. Relative to the peak its height is $\varepsilon\simeq A\Delta/(2\gamma)$, nearly constant across the line. With $y=2\Omega/\Delta$, the half-height condition is $1/(1+y^2)-\varepsilon=\tfrac12(1-\varepsilon)$, so $y\simeq1-\varepsilon$. The line is narrower than $\Delta$ by the fraction

$$\varepsilon\simeq\frac{\nu^2q\Delta}{4\gamma^2}.$$

In the opposite limit, coherence is lost before the amplitude relaxes. Then the quadratic part of $V$ dominates and

$$e^{-V/2}\simeq e^{-\sigma^2t^2/2},\qquad \sigma=|\nu|\sqrt{\frac{q\gamma}{2}} .$$

The line is Gaussian, with full width $2\sqrt{2\ln2}\,\sigma$. It displays the instantaneous spread of frequencies. This requires $\sigma\gg\gamma$ and $\sigma\gg q$. The width then grows as $\sqrt T$ at fixed operating point, whereas $\Delta$ grows as $T$.

**Q.** So far $\nu$ is a symbol. What sets it in your junction?

**A.** Differentiate with respect to $z$:

$$\frac{d\omega}{dz}=-gB_d,\qquad \frac{d\Gamma}{dz}=-\alpha gB_d-\frac{\lambda\beta}{1-\lambda z}.$$

At the operating point $\beta=\alpha\omega_0$. The ratio of the derivatives is

$$\nu=\frac{gB_d}{\alpha K},\qquad K=gB_d+\frac{\lambda\omega_0}{1-\lambda z_0}.$$

Since $a\,d/da=\sin\theta\,d/d\theta=-\sin^2\theta\,d/dz$, the relaxation rate is $\gamma=\alpha K\sin^2\theta_0$.

The second term in $K$ comes from the voltage: as the angle opens, the resistance and hence the torque fall, which stabilizes the amplitude. In the limit $\lambda\to0$ at fixed $b$, with $B_d>0$, the amplitude is held by the frequency dependence of the damping alone, and $\nu=1/\alpha$. If $B_d\to0$ as well, then $\gamma\to0$ and no amplitude is selected, so the linearization has no basis.

**Q.** Put in numbers for a device someone might build.

**A.** Take a CoFeB/MgO pillar with rough typical values: diameter 100 nm, free layer 1.8 nm thick, magnetization 1200 kA/m, $\alpha=0.01$, $T=300$ K and $\lambda=0.35$. Let $B=500$ mT, $B_d=10$ mT and $\theta_0=60^\circ$, so $z_0=0.5$ and $\sin^2\theta_0=0.75$. The layer spin is $L=9.14\times10^5\,\hbar$.

In field units $\omega_0/g=500-5=495$ mT, which is 13.87 GHz. Then

$$\frac Kg=10+\frac{0.35\times495}{1-0.175}=220\ \text{mT},\qquad \nu=\frac{10}{0.01\times220}=4.55,$$

and $1+\nu^2=21.66$. The noise rate, written as an energy, is

$$\hbar q=\frac{2\times0.01\times0.02585\ \text{eV}}{9.14\times10^5\times0.75}=0.754\ \text{neV}.$$

Multiplying by 21.66 gives $\hbar\Delta=16.3$ neV, or $\Delta/2\pi=3.95$ MHz. Without the nonlinear factor the width would be 0.18 MHz.

The current follows from $b=\alpha\omega_0(1-\lambda z_0)$ and is 0.356 mA. Threshold is the same condition at $z=1$, so

$$\frac{I}{I_{\rm th}}=\frac{495\times0.825}{490\times0.65}=1.28 .$$

**Q.** Do these numbers satisfy your own conditions?

**A.** Yes. The relaxation rate is $\gamma=290\ \mu\text{s}^{-1}$ and $\Delta/\gamma=0.0855$. The rms angular fluctuation is $2.2^\circ$, or 0.038 rad. Dividing by $\sin\theta_0$ gives an rms $x$ of 0.044, so the noise is weak. The predicted narrowing is $\varepsilon\simeq0.0017$, and the line shape computed from the full $V(t)$ has a width of 3.946 MHz against 3.952 MHz from the white-noise law.

**Q.** That still uses your linearized phase. I want a comparison with the nonlinear problem.

**A.** There are two. The first integrates the stochastic vector equation for 20,000 spins at 30 K, with the other inputs unchanged. At $\gamma t=0.25$, 1 and 5 the phase variance is 0.00034, 0.00343 and 0.03470 rad², where $V(t)$ gives 0.00033, 0.00339 and 0.03464. The differences are compatible with a sampling error of about 1% and the rounding of the first pair.

The second uses the Fokker–Planck operator of the nonlinear model. Its slowest eigenvalue in the sector $e^{i\phi}$ gives the long-time decay of coherence, with no linearization. At 3 K, I compare $B_d=10$ mT with $B_d=0$, holding the angle, field, damping and $\lambda$ fixed and adjusting the current. Then $q$ is the same in both cases. The ratio of widths is 21.66, equal to $1+\nu^2$ at this precision. At 300 K and $B_d=10$ mT the eigenvalue gives 3.96 MHz, so nonlinear noise corrections are about 0.2% here. The dropped $\alpha^2$ terms are of similar size: in the Gilbert form $\omega$ gains a term $\alpha\beta(z)$, whose slope competes with the small $gB_d$ and lowers $\Delta/2\pi$ from 3.952 to 3.936 MHz, or 0.4%.

**Q.** Would a larger $B_d$ expose the limit of the law?

**A.** It begins to. At 300 K, with the same quantities held fixed:

| $B_d$ (mT) | $\nu$ | $\Delta/2\pi$ (MHz) | Line-shape width (MHz) |
|---|---|---|---|
| 0 | 0.00 | 0.18 | 0.18 |
| 5 | 2.31 | 1.16 | 1.16 |
| 10 | 4.55 | 3.95 | 3.95 |
| 20 | 8.78 | 14.24 | 13.99 |

In the last row the linearized line shape is 1.7% narrower than the law, because frequency noise is no longer quite white across it. The eigenvalue there still gives 14.24 MHz, since it measures the long-time decay of coherence and not the half-height width. That decay rate equals the phase-diffusion rate only for a Gaussian phase; the nonlinear diffusion rate here corresponds to 14.27 MHz. Within this model and under these fixed conditions, cancelling $B_d$ narrows the line.

**Q.** How much of this would survive in a real pillar?

**A.** The figure of 4 MHz is fragile, and the law itself holds only under the conditions stated above. A net $B_d$ of 10 mT is a deliberate near-cancellation of two much larger fields, and small additions matter. Voltage-controlled anisotropy is one of them. With a rough coefficient of 30 fJ/(V m) and 0.148 V across a 1 nm barrier, its field is 4.1 mT. Its steady part belongs in $B_d$, where an uncounted shift of this size would by itself give 1.5 or 7.5 MHz. The voltage also varies with angle and so changes $d\omega/dz$. At fixed angle this moves the width to 3.35 or 4.60 MHz, depending on sign. A field-like torque of one fifth of the damping-like torque gives 3.66 or 4.26 MHz if it is linear in voltage, and 3.37 or 4.58 MHz if it is quadratic, as expected for a symmetric junction.

The circuit matters even more. The width is set by $S(\Omega)$ for $|\Omega|\lesssim\Delta$, so the current must be held constant at frequencies of order $\Delta$, with $1/\Delta\approx40$ ns. A shunt capacitance of 8 pF, whose time constant is close to $1/\gamma\approx3.4$ ns, moves the width only to 3.97 MHz. A readout line behind a bias tee whose capacitor passes frequencies well below $\Delta$ acts as a load $R_L$ in parallel with the junction. It holds the voltage steadier and so weakens the feedback that stabilizes the amplitude. With $R_\perp\approx344\ \Omega$ the junction resistance at $z=0$, the effect is to replace $\lambda$ in the torque by $\lambda/(1+R_\perp/R_L)$. For $R_L=500\ \Omega$ this raises $\nu$ to 8.0 and $\Delta/2\pi$ to 12 MHz. Since $\Delta/\gamma$ is then about 0.46, the line itself is a few percent narrower than $\Delta$. For a plain $50\ \Omega$ line $\Delta$ is no longer below $\gamma$, and the white-noise law does not apply. The 4 MHz figure therefore belongs to a junction fed and read through a high impedance.

Joule heating is about 5 K if the heat spreads into one bulk lead of conductivity 50 W/(m K), half that with two such leads, and more with thin films. Through $T$ alone, 5 K raises $\Delta$ by about 2%. Heating also shifts the two large fields that nearly cancel in $B_d$, and a net shift of 1 mT changes $\Delta$ by nearly 20%. The $B_d$ used here must therefore be the value at the operating temperature. Spin shot noise is roughly $10^{-3}$ of the thermal noise. The barrier field of 1.5 MV/cm is below a rough breakdown value of 10 MV/cm. The exchange gap to the first nonuniform mode is about 0.95 GHz, 7% of the precession frequency. Dipolar fields in the disk raise the gap to about 2.1 GHz at small angle, but they also make the lowest mode itself nonuniform, so uniform motion at large angle is an assumption here.

Real devices can also break the axial symmetry, hop between modes, or have slow frequency noise that is not white; I have not sized these effects. The reference layer must stay magnetized against the 500 mT applied field, so it has to be strongly pinned. The axially symmetric junction also has a steady resistance, so reading the precession needs a weak in-plane analyser, which the dynamics here omit. The numerical output lists the remaining inputs.

## Calculated quantities

```
diameter, thickness: 100, 1.8 nm
magnetization: 1200 kA/m
damping alpha: 0.010; temperature: 300 K
applied field B: 500 mT
net demagnetizing field Bd: 10 mT
torque asymmetry lambda: 0.35
polarization: 0.592
precession angle: 60 deg
free-layer spin L: 9.136e+05 hbar
thermal energy kT: 0.02585 eV
frequency: 13.872 GHz
threshold current: 0.278 mA
operating current: 0.356 mA
current/threshold: 1.282
noise rate q: 1.146 1/us
relaxation rate gamma: 290.5 1/us
rms angle fluctuation: 2.20 deg
nu: 4.545; 1+nu^2: 21.66
FWHM without nonlinearity, q/2pi: 0.1825 MHz
FWHM, white-noise law: 3.952 MHz
the same FWHM as energy: 16.35 neV
angular FWHM/gamma: 0.0855
FWHM, linearized full line shape: 3.946 MHz
FWHM, nonlinear Fokker-Planck pole: 3.959 MHz
3 K Fokker-Planck broadening ratio: 21.657
30 K phase variance: gamma*t, simulation, law (rad^2)
  0.25  0.00034  0.00033
  1.00  0.00343  0.00339
  5.00  0.03470  0.03464
300 K scan: Bd (mT), nu, FWHM law, line shape, FP pole (MHz)
  0  0.00  0.182  0.182  0.183
  5  2.31  1.160  1.159  1.162
  10  4.55  3.952  3.946  3.959
  20  8.78  14.237  13.988  14.241
Neglected effects, rough inputs and sizes:
parallel resistance-area: 2.0 ohm um^2
junction voltage: 0.148 V
barrier: 1.0 nm; field: 1.48 MV/cm
field-like/damping-like torque: 0.2
FWHM with field-like torque, two signs: 3.66, 4.26 MHz
voltage anisotropy coefficient: 30 fJ/(V m)
voltage anisotropy field: 4.12 mT
FWHM with voltage anisotropy, two signs: 3.35, 4.60 MHz
exchange stiffness: 15 pJ/m
exchange gap to nonuniform mode: 0.950 GHz
lead thermal conductivity: 50 W/(m K)
Joule heating estimate: 5.3 K
spin shot noise/thermal noise: 7.7e-04
```
